# Density-gradient quantum potential: coefficient at high temperature and for one state: verification in Python

```python
"""
Result under test: for Boltzmann statistics and a smooth potential V, the
thermal density obeys  kT ln(n/Nc) + V + lam*Q = mu  with lam -> 1/3 at high
temperature, where Q = -(hbar^2/2m) (sqrt n)''/sqrt n, whereas one occupied
Schrodinger state obeys V + Q = E, that is lam = 1 with no kT ln n term.
Symbols: m mass, beta = 1/kT, u = beta*hbar*omega for an oscillator, F field.
The tests in smooth wells use hbar = 1; the silicon example uses eV, angstrom.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

# ---------- smooth wells: diagonalization on a sinc grid, hbar = 1 ----------
STEP = 0.06
X = STEP * np.arange(-166, 167)
WINDOW = np.abs(X) < 1.5


def eigenstates(potential, mass):
    """Energies and squared wave functions (columns) on the grid X."""
    i = np.arange(len(X))
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    kinetic = np.where(d == 0, np.pi**2 / 6, (-1.0)**np.abs(d) / safe**2)
    energy, vec = eigh(kinetic / (mass * STEP**2) + np.diag(potential))
    return energy, vec**2 / STEP


def derivatives(f):
    """Fourth-order first and second differences (edges are not used)."""
    p1, m1, p2, m2 = (np.roll(f, s) for s in (-1, 1, -2, 2))
    first = (8 * (p1 - m1) - (p2 - m2)) / (12 * STEP)
    second = (16 * (p1 + m1) - (p2 + m2) - 30 * f) / (12 * STEP**2)
    return first, second


def quantum_potential(density, mass):
    g1, g2 = derivatives(np.log(density + 1e-300))
    return -(g2 / 2 + g1**2 / 4) / (2 * mass)


def fitted_lambda(potential, mass, beta):
    """Least-squares lam in V + kT ln n = constant - lam*Q."""
    energy, psi2 = eigenstates(potential, mass)
    n = psi2 @ np.exp(-beta * (energy - energy[0]))
    q = quantum_potential(n, mass)[WINDOW]
    y = (potential + np.log(n + 1e-300) / beta)[WINDOW]
    root = np.sqrt(n[WINDOW] / n.max())
    design = np.column_stack([q, np.ones_like(q)]) * root[:, None]
    return -np.linalg.lstsq(design, y * root, rcond=None)[0][0]


V_an = 0.5 * X**2 + 0.1 * X**3 + 0.05 * X**4
dV = X + 0.3 * X**2 + 0.2 * X**3
ddV = 1 + 0.6 * X + 0.6 * X**2

# density expansion and local momentum variance, beta = 1
density_error, variance_error = [], []
for mass in (20.0, 40.0):
    energy, psi2 = eigenstates(V_an, mass)
    weight = np.exp(-energy)
    n = psi2 @ weight
    log_ratio = np.log(n / np.sqrt(mass / (2 * np.pi)) + 1e-300) + V_an
    predicted = (-ddV / 12 + dV**2 / 24) / mass
    density_error.append(np.max(np.abs(log_ratio - predicted)[WINDOW]))
    g1, g2 = derivatives(np.log(n + 1e-300))
    kinetic_part = 2 * mass * ((psi2 @ (weight * energy))[WINDOW] / n[WINDOW]
                               - V_an[WINDOW])
    p_variance = (g2 + g1**2)[WINDOW] / 4 + kinetic_part
    variance_error.append(np.max(np.abs(p_variance - mass
                                        - ddV[WINDOW] / 12)))
density_order = density_error[0] / density_error[1]
variance_order = variance_error[0] / variance_error[1]
assert abs(density_order - 4) < 0.4, density_order
assert abs(variance_order - 2) < 0.3, variance_order

# closure: Q/3 of the classical density equals the expansion's potential
xs, bs, ms = sp.symbols('x beta m', positive=True)
Vs = sp.Function('V')(xs)
root_n = sp.exp(-bs * Vs / 2)
closure = -sp.diff(root_n, xs, 2) / root_n / (6 * ms)
expansion = (bs * sp.diff(Vs, xs, 2) / (12 * ms)
             - bs**2 * sp.diff(Vs, xs)**2 / (24 * ms))
assert sp.simplify(sp.expand(closure - expansion)) == 0

# coefficient measured on the exact density of the anharmonic well
lam20, lam40 = fitted_lambda(V_an, 20.0, 1.0), fitted_lambda(V_an, 40.0, 1.0)
lam_limit = 2 * lam40 - lam20
assert abs(lam_limit - 1 / 3) < 1e-3, lam_limit

# one occupied state
energy, psi2 = eigenstates(V_an, 1.0)
q_single = quantum_potential(psi2[:, 0], 1.0)
single_error = np.max(np.abs(V_an + q_single - energy[0])[WINDOW])
third_spread = np.ptp((V_an + q_single / 3)[WINDOW])
assert single_error < 1e-4 and third_spread > 0.1

# oscillator: from one third to one
u_values = (0.5, 2.0, 10.0, 40.0)
lam_osc = [fitted_lambda(0.5 * X**2, 1.0, u) for u in u_values]
for u, lam in zip(u_values, lam_osc):
    c = 1 / np.tanh(u / 2)
    assert abs(lam - (c * c - 2 * c / u)) < 1e-5, (u, lam)
assert abs(lam_osc[0] - (1 / 3 + 0.5**2 / 45)) < 5e-4
assert abs(lam_osc[3] - (1 - 2 / 40)) < 1e-5


# ---------- density-gradient equation beside a hard wall ----------
def density_gradient(lam, c, field, kT, h=0.05, length=200.0):
    """n/Nc for mu = 0, V = field*z, n(0) = 0; c = hbar^2/2m.
    Newton iteration in s = ln sqrt(n/Nc)."""
    z = h * np.arange(1, int(round(length / h)) + 1)
    V = field * z
    a = lam * c / h**2
    s = -V / (2 * kT) + np.log(-np.expm1(-z / np.sqrt(lam * c / kT)))
    for _ in range(200):
        up, down = np.exp(np.diff(s)), np.exp(-np.diff(s))
        right = np.append(up, np.exp(-field * h / (2 * kT)))
        left = np.append(0.0, down)
        residual = -a * (right + left - 2) + V + 2 * kT * s
        bands = np.zeros((3, len(z)))
        bands[0, 1:] = -a * up
        bands[1] = a * (right + left) + 2 * kT
        bands[1, -1] -= a * right[-1]
        bands[2, :-1] = -a * down
        change = solve_banded((1, 1), bands, -residual)
        s = s + change
        if np.max(np.abs(change)) < 1e-8:
            return z, np.exp(2 * s)
    raise RuntimeError("density-gradient iteration did not converge")


# flat potential beside a wall; unit of length hbar/sqrt(2 m kT)
k = np.linspace(0, 8, 1601)
xw = np.linspace(0, 8, 801)
gauss = np.exp(-k**2)
gauss[0] /= 2
n_wall = 2 * np.sin(np.outer(xw, k))**2 @ gauss / gauss.sum()
gap = 1 - n_wall
dead_exact = (gap.sum() - 0.5 * (gap[0] + gap[-1])) * (xw[1] - xw[0])
assert abs(dead_exact - np.sqrt(np.pi) / 2) < 1e-4
dead_integral = quad(lambda r: (1 - r * r) / np.sqrt(
    1 - r * r + 2 * r * r * np.log(r)), 0, 1)[0]
zf, nf = density_gradient(1 / 3, 1.0, 0.0, 1.0, h=0.01, length=15.0)
dead_dg = np.sum(1 - nf) * 0.01 + 0.005
assert abs(dead_dg - np.sqrt(1 / 3) * dead_integral) < 1e-3
lam_wall = (dead_exact / dead_integral)**2
assert 1 / 3 < lam_wall < 1

# ---------- silicon (100) inversion layer, rough typical parameters ----------
HB2 = const.hbar**2 / (2 * const.m_e * const.e) * 1e20   # eV angstrom^2
KB = const.k / const.e                                    # eV/K
m_long, m_trans, m_oxide = 0.92, 0.19, 0.5
eps_si, eps_ox = 11.7, 3.9
barrier, bending = 3.1, 0.9                               # eV
field_MV, T, sheet = 0.4, 300.0, 1e11                     # MV/cm, K, cm^-2
F = field_MV * 1e-2                                       # eV/angstrom
kT = KB * T
c_si = HB2 / m_long


def airy_levels(mass):
    return -ai_zeros(60)[0] * (HB2 / mass * F**2)**(1 / 3)


def boltzmann_ladder(mass, kT):
    """Partition sum and centroid (angstrom) of one ladder of levels."""
    E = airy_levels(mass)
    w = np.exp(-E / kT)
    return w.sum(), np.sum(w * 2 * E / (3 * F)) / w.sum()


H = 0.1


def grid_layer(z, V, links):
    """Normalised thermal density from a finite-difference Schrodinger
    equation; links are hbar^2/2m between neighbouring nodes."""
    E, vec = eigh_tridiagonal((links[:-1] + links[1:]) / H**2 + V,
                              -links[1:-1] / H**2,
                              select='v', select_range=(-1.0, 0.8))
    n = vec**2 @ np.exp(-(E - E[0]) / kT)
    return n / (n.sum() * H)


def dg_summary(lam, kT):
    z, n = density_gradient(lam, c_si, F, kT)
    size = n.sum() * 0.05
    return np.sum(z * n) * 0.05 / size, kT * np.log(kT / F / size), n / size


Z_long, z_exact = boltzmann_ladder(m_long, kT)
thermal_length = np.sqrt(4 * np.pi * c_si / kT)
shift_exact = kT * np.log(kT / F / (Z_long * thermal_length))
z_third, shift_third, n_third = dg_summary(1 / 3, kT)
z_one, shift_one, n_one = dg_summary(1.0, kT)

zg = H * np.arange(1, 2001)
links = np.full(2001, c_si)
n_grid = grid_layer(zg, F * zg, links)
assert abs(np.sum(zg * n_grid) * H - z_exact) < 0.02

# density at the wall follows from force balance
wall_exact = n_grid[0] / H**2
wall_third, wall_one = n_third[0] / 0.05**2, n_one[0] / 0.05**2
assert abs(wall_exact / (F / c_si) - 1) < 0.01
assert abs(wall_third / (3 * F / c_si) - 1) < 0.01
assert abs(wall_one / (F / c_si) - 1) < 0.01
assert z_third < z_exact < z_one
assert shift_third < shift_exact < shift_one
lam_centroid = brentq(lambda l: dg_summary(l, kT)[0] - z_exact, 0.3, 1.1,
                      xtol=1e-5)
lam_shift = brentq(lambda l: dg_summary(l, kT)[1] - shift_exact, 0.3, 1.1,
                   xtol=1e-5)

# effects that the one-ladder model leaves out
Z_trans, z_trans = boltzmann_ladder(m_trans, kT)
pop_long = 2 * m_trans * Z_long
pop_trans = 4 * np.sqrt(m_trans * m_long) * Z_trans
share_trans = pop_trans / (pop_long + pop_trans)
z_both = (1 - share_trans) * z_exact + share_trans * z_trans

zo = -20 + H * (np.arange(2200) + 0.5)
edge = -20 + H * np.arange(2201)
mass_edge = np.where(edge > 1e-6, m_long, m_oxide)
mass_edge[np.abs(edge) < 1e-6] = 0.5 * (m_long + m_oxide)
n_ox = grid_layer(zo, np.where(zo > 0, F * zo, barrier), HB2 / mass_edge)
z_ox, part_ox = np.sum(zo * n_ox) * H, np.sum(n_ox[zo < 0]) * H

image = ((eps_si - eps_ox) / (eps_si + eps_ox) * const.e * 1e10
         / (16 * np.pi * const.epsilon_0 * eps_si))
z_image = np.sum(zg * grid_layer(zg, F * zg + image / zg, links)) * H
width = 2 * bending / F
doping = eps_si * const.epsilon_0 * F * 1e10 / (const.e * width * 1e-10) / 1e6
z_curved = np.sum(zg * grid_layer(zg, F * zg * (1 - zg / (2 * width)),
                                  links)) * H

E_long = airy_levels(m_long)
dos = 2 * m_trans / (2 * np.pi * HB2) * 1e16              # per eV cm^2


def fermi_population(mu):
    return dos * kT * np.logaddexp(0, (mu - E_long) / kT)


mu_fermi = brentq(lambda mu: fermi_population(mu).sum() - sheet, -1.0, 1.0)
pop = fermi_population(mu_fermi)
z_fermi = np.sum(pop * 2 * E_long / (3 * F)) / pop.sum()
own_field = const.e * sheet * 1e4 / (eps_si * const.epsilon_0) / 1e8
kT_hot = KB * 400.0
z_hot = boltzmann_ladder(m_long, kT_hot)[1]
z_hot_third = dg_summary(1 / 3, kT_hot)[0]

# ---------- output ----------
print("SMOOTH WELLS (hbar = 1)")
print(f"density error ratio, m 20 -> 40: {density_order:.3f} (4 expected)")
print(f"variance error ratio, m 20 -> 40: {variance_order:.3f} (2 expected)")
print(f"lambda, anharmonic well, m=20: {lam20:.5f}")
print(f"lambda, anharmonic well, m=40: {lam40:.5f}")
print(f"lambda extrapolated to 1/m=0: {lam_limit:.5f}")
print(f"single state energy E0: {energy[0]:.5f}")
print(f"single state, max |V+Q-E0|: {single_error:.1e}")
print(f"single state, spread of V+Q/3: {third_spread:.3f}")
for u, lam in zip(u_values, lam_osc):
    print(f"oscillator u={u:g}: lambda = {lam:.5f}")
print("FLAT POTENTIAL AT A WALL (length unit hbar/sqrt(2 m kT))")
print(f"depleted length, Schrodinger: {dead_exact:.4f}")
print(f"depleted length, lambda=1/3: {dead_dg:.4f}")
print(f"depleted length, lambda=1: {dead_integral:.4f}")
print(f"lambda matching the depleted length: {lam_wall:.4f}")
print("SILICON INVERSION LAYER: INPUTS (rough typical values)")
print(f"field {field_MV} MV/cm, T {T:.0f} K, sheet density (upper bound) {sheet:.0e} cm^-2")
print(f"masses: long. {m_long}, transv. {m_trans}, oxide {m_oxide} m_e")
print(f"permittivities: silicon {eps_si}, oxide {eps_ox}")
print(f"oxide barrier {barrier} eV, band bending {bending} eV")
print(f"doping implied: {doping:.2e} cm^-3")
print(f"depletion width: {width:.0f} angstrom")
print(f"kT: {kT:.5f} eV")
print(f"hbar^2/2m, longitudinal: {c_si:.4f} eV angstrom^2")
print(f"lowest levels: {E_long[0]:.4f}, {E_long[1]:.4f} eV")
print(f"interior exponent beta^3 hbar^2 F^2/24m: {c_si*F**2/(12*kT**3):.3f}")
print("RESULTS")
print(f"centroid, classical: {kT/F:.2f} angstrom = {kT/F/10:.3f} nm")
print(f"centroid, Schrodinger: {z_exact:.2f} angstrom = {z_exact/10:.3f} nm")
print(f"centroid, lambda=1/3: {z_third:.2f} angstrom = {z_third/10:.3f} nm")
print(f"centroid, lambda=1: {z_one:.2f} angstrom = {z_one/10:.3f} nm")
print(f"extra band bending, Schrodinger: {shift_exact:.4f} eV")
print(f"extra band bending, lambda=1/3: {shift_third:.4f} eV")
print(f"extra band bending, lambda=1: {shift_one:.4f} eV")
print(f"lambda matching the centroid: {lam_centroid:.3f}")
print(f"lambda matching the band bending: {lam_shift:.3f}")
print(f"wall density ratio to Schrodinger, 1/3: {wall_third/wall_exact:.3f}")
print(f"wall density ratio to Schrodinger, 1: {wall_one/wall_exact:.3f}")
print(f"density ratio at 5 angstrom, 1/3: {n_third[99]/n_grid[49]:.3f}")
print(f"density ratio at 5 angstrom, 1: {n_one[99]/n_grid[49]:.3f}")
print("NEGLECTED EFFECTS (Schrodinger centroid)")
print(f"share of electrons in second ladder: {100*share_trans:.1f} %")
print(f"centroid of second ladder: {z_trans:.2f} angstrom")
print(f"centroid with both ladders: {z_both:.2f} angstrom")
print(f"centroid with oxide penetration: {z_ox:.2f} angstrom")
print(f"charge inside the oxide: {100*part_ox:.3f} %")
print(f"centroid with image potential: {z_image:.2f} angstrom")
print(f"centroid with depletion curvature: {z_curved:.2f} angstrom")
print(f"centroid with Fermi statistics: {z_fermi:.3f} angstrom")
print(f"field of the electrons themselves: {own_field:.4f} MV/cm")
print(f"centroid at 400 K, Schrodinger: {z_hot:.2f} angstrom")
print(f"centroid at 400 K, lambda=1/3: {z_hot_third:.2f} angstrom")
print("OK")
```

It prints:

```
SMOOTH WELLS (hbar = 1)
density error ratio, m 20 -> 40: 3.979 (4 expected)
variance error ratio, m 20 -> 40: 1.986 (2 expected)
lambda, anharmonic well, m=20: 0.33431
lambda, anharmonic well, m=40: 0.33383
lambda extrapolated to 1/m=0: 0.33336
single state energy E0: 0.52447
single state, max |V+Q-E0|: 6.9e-08
single state, spread of V+Q/3: 1.034
oscillator u=0.5: lambda = 0.33884
oscillator u=2: lambda = 0.41103
oscillator u=10: lambda = 0.80016
oscillator u=40: lambda = 0.95000
FLAT POTENTIAL AT A WALL (length unit hbar/sqrt(2 m kT))
depleted length, Schrodinger: 0.8862
depleted length, lambda=1/3: 0.6854
depleted length, lambda=1: 1.1872
lambda matching the depleted length: 0.5572
SILICON INVERSION LAYER: INPUTS (rough typical values)
field 0.4 MV/cm, T 300 K, sheet density (upper bound) 1e+11 cm^-2
masses: long. 0.92, transv. 0.19, oxide 0.5 m_e
permittivities: silicon 11.7, oxide 3.9
oxide barrier 3.1 eV, band bending 0.9 eV
doping implied: 5.75e+17 cm^-3
depletion width: 450 angstrom
kT: 0.02585 eV
hbar^2/2m, longitudinal: 4.1413 eV angstrom^2
lowest levels: 0.0946, 0.1654 eV
interior exponent beta^3 hbar^2 F^2/24m: 0.320
RESULTS
centroid, classical: 6.46 angstrom = 0.646 nm
centroid, Schrodinger: 16.65 angstrom = 1.665 nm
centroid, lambda=1/3: 14.00 angstrom = 1.400 nm
centroid, lambda=1: 18.53 angstrom = 1.853 nm
extra band bending, Schrodinger: 0.0427 eV
extra band bending, lambda=1/3: 0.0322 eV
extra band bending, lambda=1: 0.0534 eV
lambda matching the centroid: 0.669
lambda matching the band bending: 0.611
wall density ratio to Schrodinger, 1/3: 3.000
wall density ratio to Schrodinger, 1: 1.000
density ratio at 5 angstrom, 1/3: 2.021
density ratio at 5 angstrom, 1: 0.905
NEGLECTED EFFECTS (Schrodinger centroid)
share of electrons in second ladder: 24.8 %
centroid of second ladder: 26.88 angstrom
centroid with both ladders: 19.19 angstrom
centroid with oxide penetration: 15.78 angstrom
charge inside the oxide: 0.057 %
centroid with image potential: 17.81 angstrom
centroid with depletion curvature: 17.06 angstrom
centroid with Fermi statistics: 16.660 angstrom
field of the electrons themselves: 0.0155 MV/cm
centroid at 400 K, Schrodinger: 17.72 angstrom
centroid at 400 K, lambda=1/3: 15.44 angstrom
OK
```
